\section*{The Nishimori line: energy, heat capacity and order parameters from gauge symmetry}

Averages over random couplings are hard because the partition function stands in a denominator. On one line in the plane of temperature and disorder that denominator cancels. This guide derives what follows from the cancellation. At each \textbf{Predict} prompt, cover the lines below it and write down your answer before you read on.

\subsection*{1. Premises and conventions}

Take a finite graph with $N$ Ising spins $S_i=\pm1$ and $N_B$ bonds $(ij)$, each counted once. There is no external field, and the energy is
\begin{equation}
H(\mathbf J,\mathbf S)=-\sum_{(ij)}J_{ij}S_iS_j .
\label{H}
\end{equation}
The symbol $\mathbf J$ stands for the set of all couplings. At fixed $\mathbf J$ the spins are in equilibrium at temperature $T$, with $\beta=1/(k_BT)$. The thermal average is $\langle\cdots\rangle_\beta$ and the partition function is $Z_\beta(\mathbf J)=\sum_{\mathbf S}e^{-\beta H}$. The average over couplings is $[\cdots]$.

The couplings are independent and share one probability density of the form
\begin{equation}
\rho(x)=r(x)\,e^{bx},\qquad r(-x)=r(x)\ge0,\qquad b>0,
\label{rho}
\end{equation}
with finite mean $\mu$ and finite variance $\sigma^2$. For discrete couplings, read integrals as sums. The number $b$ belongs to the disorder and does not depend on temperature. The \emph{Nishimori line} is the condition
\begin{equation}
\beta=b .
\label{line}
\end{equation}

Two examples of this form follow.

\textbf{The $\pm J$ model.} Here $J_{ij}=+J$ with probability $p$ and $-J$ with probability $1-p$, where $J>0$ and $1/2<p<1$. Equation \eqref{rho} requires $\rho(-J)/\rho(J)=e^{-2bJ}$, so the line is
\begin{equation}
e^{-2J/(k_BT)}=\frac{1-p}{p},
\qquad\text{equivalently}\qquad
\tanh\frac{J}{k_BT}=2p-1 .
\label{pmline}
\end{equation}
The second form follows from $\tanh K=(1-e^{-2K})/(1+e^{-2K})$ with $K=J/(k_BT)$.

\textbf{Gaussian couplings.} Expanding the square in the exponent gives
\begin{equation}
-\frac{(x-\mu)^2}{2\sigma^2}=-\frac{x^2+\mu^2}{2\sigma^2}+\frac{\mu}{\sigma^2}\,x .
\end{equation}
The first term on the right is even in $x$, so $b=\mu/\sigma^2$, with $\mu>0$.

\subsection*{2. The gauge transformation}

Choose a sign $\varepsilon_i=\pm1$ at every site and transform
\begin{equation}
S_i\to\varepsilon_iS_i,\qquad J_{ij}\to\varepsilon_i\varepsilon_jJ_{ij}.
\label{gauge}
\end{equation}

\textbf{Predict.} What happens to $H$, and what happens to the probability of the couplings?

Each product $J_{ij}S_iS_j$ acquires the factor $\varepsilon_i^2\varepsilon_j^2=1$, so $H$ is unchanged. The probability does change. Write $D\mathbf J=\prod_{(ij)}r(J_{ij})\,dJ_{ij}$, so that
\begin{equation}
[F]=\int D\mathbf J\;e^{\,b\sum_{(ij)}J_{ij}}\,F(\mathbf J).
\label{avg}
\end{equation}
The measure $D\mathbf J$ is invariant because $r$ is even and a change of sign has unit Jacobian. The exponential becomes $e^{\,b\sum J_{ij}\varepsilon_i\varepsilon_j}$.

Now let $F$ be gauge invariant, which means that $F$ keeps its value when $J_{ij}\to\varepsilon_i\varepsilon_jJ_{ij}$. Changing variables in \eqref{avg} then gives, for every choice of signs,
\begin{equation}
[F]=\int D\mathbf J\;e^{\,b\sum J_{ij}\varepsilon_i\varepsilon_j}\,F(\mathbf J).
\end{equation}
The left side does not depend on the signs, so we may average the right side over all $2^N$ choices.

\textbf{Predict.} Which familiar function is the sum over the signs?

It is the partition function at inverse temperature $b$, with the $\varepsilon_i$ playing the part of spins:
\begin{equation}
[F]=\frac1{2^N}\int D\mathbf J\;Z_b(\mathbf J)\,F(\mathbf J)
\qquad(F\text{ gauge invariant}).
\label{lemma}
\end{equation}

\subsection*{3. The master identity}

Let $Q(\mathbf J,\mathbf S)$ be unchanged by \eqref{gauge} and grow at most quadratically with the couplings, so that its averages exist. Its thermal average is a gauge-invariant function of $\mathbf J$: transforming the couplings can be undone by relabelling the spins in the thermal sum. Equation \eqref{lemma} therefore applies to $F=\langle Q\rangle_\beta$.

\textbf{Predict.} What simplifies when $\beta=b$?

The factor $Z_b$ cancels the denominator of the thermal average:
\begin{equation}
[\langle Q\rangle_b]=\frac1{2^N}\sum_{\mathbf S}\int D\mathbf J\;
Q(\mathbf J,\mathbf S)\,e^{\,b\sum J_{ij}S_iS_j}.
\end{equation}
In the term with a given $\mathbf S$, substitute $J_{ij}=S_iS_jJ'_{ij}$. The exponent becomes $b\sum J'_{ij}$. A gauge transformation with $\varepsilon_i=S_i$ turns $Q$ into $Q(\mathbf J',\mathbf 1)$, where $\mathbf 1$ denotes all spins up. All $2^N$ terms are then equal, and
\begin{equation}
\boxed{[\langle Q\rangle_b]=[\,Q(\mathbf J,\mathbf 1)\,]}
\label{master}
\end{equation}
The right side contains no thermal sum. It is an average over independent couplings.

\subsection*{4. The energy}

\textbf{Predict.} Insert $Q=H$. What is the mean energy?

With all spins up, $H=-\sum J_{ij}$, so
\begin{equation}
[\langle H\rangle_b]=-N_B\,\mu .
\label{energy}
\end{equation}
The structure of the graph enters through the number of bonds alone. In the $\pm J$ model $\mu=pJ-(1-p)J=(2p-1)J$, and with \eqref{pmline}
\begin{equation}
\frac{[\langle H\rangle]}{N_B}=-J(2p-1)=-J\tanh\frac{J}{k_BT}.
\label{pmenergy}
\end{equation}

\subsection*{5. A bound on the heat capacity}

The heat capacity is $C=d[\langle H\rangle_\beta]/dT$ at fixed coupling distribution. Hold $b$ fixed during the differentiation, and set $\beta=b$ afterwards.

At fixed couplings $\langle H\rangle_\beta=\sum He^{-\beta H}/\sum e^{-\beta H}$. The quotient rule gives $\partial\langle H\rangle_\beta/\partial\beta=-(\langle H^2\rangle_\beta-\langle H\rangle_\beta^2)$. This derivative is bounded in magnitude by $(\sum|J_{ij}|)^2$, which has a finite average, so dominated convergence lets us differentiate inside $[\cdots]$. With $d\beta/dT=-k_B\beta^2$,
\begin{equation}
C=k_B\beta^2\Bigl([\langle H^2\rangle_\beta]-[\langle H\rangle_\beta^2]\Bigr).
\label{C}
\end{equation}

\textbf{Predict.} Which of the two terms does the master identity evaluate?

It evaluates the first. For $Q=H^2$ the right side of \eqref{master} is the second moment of a sum of $N_B$ independent couplings:
\begin{equation}
[\langle H^2\rangle_b]=\Bigl[\bigl(\textstyle\sum J_{ij}\bigr)^2\Bigr]=N_B\sigma^2+N_B^2\mu^2 .
\label{second}
\end{equation}
The second term contains the square of a thermal average, and hence two partition functions in the denominator, of which $Z_b$ cancels one. It can be bounded: a variance over the couplings is nonnegative, so
\begin{equation}
[\langle H\rangle_b^2]\ge[\langle H\rangle_b]^2=N_B^2\mu^2 .
\end{equation}
Subtracting this from \eqref{second} yields
\begin{equation}
C\le k_B\beta^2N_B\sigma^2\qquad(\beta=b).
\label{Cbound}
\end{equation}
In the $\pm J$ model $\sigma^2=J^2-\mu^2=J^2\,\mathrm{sech}^2(\beta J)$, so
\begin{equation}
\frac{C}{N_B}\le k_B\left(\frac{J}{k_BT}\right)^2\mathrm{sech}^2\frac{J}{k_BT}.
\label{pmC}
\end{equation}

\subsection*{6. Correlations, and why $m=q$}

The product $S_iS_j$ of two chosen spins is not gauge invariant, so \eqref{master} does not apply to it.

\textbf{Predict.} What factor does $\langle S_iS_j\rangle_\beta$ acquire when only the couplings are transformed?

Relabelling the spins in the thermal sum shows that it acquires $\varepsilon_i\varepsilon_j$. Repeat the change of variables of Section 2 and keep this factor:
\begin{equation}
[\langle S_iS_j\rangle_\beta]=\frac1{2^N}\int D\mathbf J\,
\Bigl(\sum_{\boldsymbol\varepsilon}\varepsilon_i\varepsilon_j\,
e^{\,b\sum J_{kl}\varepsilon_k\varepsilon_l}\Bigr)\langle S_iS_j\rangle_\beta .
\end{equation}
The bracket equals $Z_b\langle S_iS_j\rangle_b$. The product $\langle S_iS_j\rangle_b\langle S_iS_j\rangle_\beta$ is gauge invariant, since its two sign factors cancel, so \eqref{lemma} read from right to left gives
\begin{equation}
[\langle S_iS_j\rangle_\beta]=[\langle S_iS_j\rangle_b\,\langle S_iS_j\rangle_\beta].
\end{equation}
On the line $\beta=b$ this becomes
\begin{equation}
[\langle S_iS_j\rangle]=[\langle S_iS_j\rangle^2].
\label{corr}
\end{equation}

Define the magnetisation $m$ and the spin-glass order parameter $q$ as the nonnegative roots of
\begin{equation}
m^2=\frac1{N^2}\sum_{i,j}[\langle S_iS_j\rangle],\qquad
q^2=\frac1{N^2}\sum_{i,j}[\langle S_iS_j\rangle^2].
\end{equation}
The first sum is $[\langle(\sum_iS_i/N)^2\rangle]$, hence nonnegative. Equation \eqref{corr} makes the sums equal term by term, so $m=q$ for every $N$. If $m\to0$ as $N\to\infty$ along the line, then $q\to0$ as well. A spin-glass phase, defined by $m\to0$ with $q$ tending to a positive value, therefore cannot occur on the line.

\subsection*{7. Checkpoint: one triangle}

Test the results on three spins joined by three $\pm J$ bonds. Write $J_{ij}=J\tau_{ij}$, $t=\tanh(\beta J)$ and $\phi=\tau_{12}\tau_{23}\tau_{13}$. Each Boltzmann factor is $\cosh(\beta J)\,(1+t\,\tau_{ij}S_iS_j)$. In the sum over spins, terms with an odd power of any spin vanish, which leaves
\begin{equation}
\langle S_1S_2\rangle=\frac{t\,\tau_{12}+t^2\tau_{13}\tau_{23}}{1+\phi t^3}
=\frac{t\,\tau_{12}(1+\phi t)}{1+\phi t^3}.
\end{equation}
Since $\phi^3=\phi$, the denominator factorises as $(1+\phi t)(1-\phi t+t^2)$. Cancel the common factor, then multiply numerator and denominator by $1+\phi t+t^2$:
\begin{equation}
\langle S_1S_2\rangle=\frac{t\,[(1+t^2)\tau_{12}+t\,\tau_{13}\tau_{23}]}{1+t^2+t^4}.
\label{tri}
\end{equation}

\textbf{Predict.} On the line $[\tau_{ij}]=t$. Do the mean and the mean square of \eqref{tri} agree?

The mean uses $[\tau_{13}\tau_{23}]=t^2$. The mean square uses $[\phi]=t^3$ and the factorisation $1+3t^2+3t^4+2t^6=(1+2t^2)(1+t^2+t^4)$. Both give
\begin{equation}
[\langle S_1S_2\rangle]=[\langle S_1S_2\rangle^2]=\frac{t^2(1+2t^2)}{1+t^2+t^4}.
\label{trires}
\end{equation}
For the energy, multiply \eqref{tri} by $\tau_{12}$ and average: $[\tau_{12}\langle S_1S_2\rangle]=t(1+t^2+t^4)/(1+t^2+t^4)=t$. The energy per bond is $-Jt$, in agreement with \eqref{pmenergy}.

\subsection*{8. Numerical illustration: SK model with ferromagnetic mean coupling}

In the Sherrington--Kirkpatrick (SK) model every pair of spins is joined, so $N_B=N(N-1)/2$. The couplings are Gaussian with mean $\mu=J_0/N$ and variance $\sigma^2=\Delta^2/N$.

\textbf{Predict.} Does the temperature of the Nishimori line depend on $N$?

It does not, because the factors of $N$ cancel in $b=\mu/\sigma^2=J_0/\Delta^2$. Equations \eqref{line}, \eqref{energy} and \eqref{Cbound} become
\begin{equation}
k_BT=\frac{\Delta^2}{J_0},\qquad
\frac{[\langle H\rangle]}{N}=-\frac{N-1}{2N}\,J_0,\qquad
\frac{C}{Nk_B}\le\frac{N-1}{2N}\left(\frac{J_0}{\Delta}\right)^2 .
\label{SK}
\end{equation}

Take a model system of $N=$ 1000 spins with assumed parameters $J_0=$ 15 meV and $\Delta=$ 10 meV.

\begin{itemize}
\item The mean coupling of a pair is 0.0150 meV and its standard deviation is 0.316 meV.
\item The line is reached at $T=$ 77.4 K.
\item The mean energy per bond is minus the mean coupling, and the mean energy per spin is $-$7.49 meV.
\item The heat capacity per spin is at most 1.12 $k_B$.
\item The order parameters satisfy $m=q$ at this temperature.
\end{itemize}

As $N\to\infty$ at fixed $J_0$ and $\Delta$, the energy per spin tends to $-J_0/2$, which is $-$7.50 meV for this model.